# Hankel Transforms of Zernike Polynomials and the In-Focus Fields of Aberrations: a numerical check

```python
# RESULT UNDER TEST
#   integral_0^1 R_n^m(rho) J_m(v rho) rho d(rho) = (-1)^k J_(n+1)(v) / v,  k = (n-m)/2
# and the in-focus image fields that follow from it.
#   rho, theta : pupil coordinates, unit radius;  R_n^m : Zernike radial polynomial
#   v = 2 pi NA r / wavelength : reduced image radius;  phi : image azimuth
#   U = pupil mean of P(rho,theta) exp(i v rho cos(theta-phi)),  P : pupil function
#   a : phase coefficient (rad) of R_n^m cos(m theta)
import numpy as np
import sympy as sp
from math import factorial
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import jv, eval_jacobi

# ---------- exact polynomial algebra: definition, derivative form, moments, norm ----------
r, t = sp.symbols("r t", positive=True)


def inner(f, g):
    return sp.integrate(sp.expand(f * g * r), (r, 0, 1))


exact_radial = {}
for m in range(0, 6):
    lower = []
    for n in range(m, 9, 2):
        poly = r**n
        for q in lower:
            poly = poly - inner(r**n, q) / inner(q, q) * q
        poly = sp.expand(poly)
        poly = sp.expand(poly / poly.subs(r, 1))
        lower.append(poly)
        exact_radial[n, m] = poly

for (n, m), poly in exact_radial.items():
    k = (n - m) // 2
    deriv = sp.expand(t**(k + m) * (t - 1)**k)
    for _ in range(k):
        deriv = sp.diff(deriv, t)
    rodrigues = sp.expand(sp.expand(deriv / factorial(k)).subs(t, r**2) / r**m)
    assert sp.expand(rodrigues - poly) == 0
    assert inner(poly, poly) == sp.Rational(1, 2 * (n + 1))
    lead = sp.Rational(factorial(n), factorial(k) * factorial(k + m))
    assert poly.coeff(r, n) == lead
    for s in range(0, 6):
        moment = inner(poly, r**(m + 2 * s))
        if s < k:
            assert moment == 0
        else:
            assert moment == sp.Rational(
                factorial(s) * factorial(s + m),
                2 * factorial(s - k) * factorial(s + m + k + 1))


def radial(n, m, rho):
    """Zernike radial polynomial, stable Jacobi evaluation."""
    k = (n - m) // 2
    return (-1)**k * rho**m * eval_jacobi(k, m, 0, 1 - 2 * rho**2)


sample = np.linspace(0.05, 1.0, 9)
for (n, m), poly in exact_radial.items():
    values = np.array([float(poly.subs(r, sp.Float(x, 30))) for x in sample])
    assert np.max(np.abs(values - radial(n, m, sample))) < 1e-11

# ---------- the Hankel transform by quadrature ----------
nodes, weights = np.polynomial.legendre.leggauss(100)
nodes, weights = (nodes + 1) / 2, weights / 2
hankel_error = 0.0
for n in range(0, 13):
    for m in range(n % 2, n + 1, 2):
        for v in (0.3, 1.7, 5.0, 13.0, 40.0):
            numeric = np.sum(weights * nodes * radial(n, m, nodes) * jv(m, v * nodes))
            formula = (-1)**((n - m) // 2) * jv(n + 1, v) / v
            hankel_error = max(hankel_error, abs(numeric - formula))
assert hankel_error < 1e-12
v_demo = 5.0
demo_numeric = np.sum(weights * nodes * radial(3, 1, nodes) * jv(1, v_demo * nodes))
demo_formula = -jv(4, v_demo) / v_demo

# ---------- two-dimensional pupil quadrature of the image field ----------
g, wg = np.polynomial.legendre.leggauss(48)
g, wg = (g + 1) / 2, wg / 2
n_theta = 96
angles = 2 * np.pi * np.arange(n_theta) / n_theta
RHO, THETA = [z.ravel() for z in np.meshgrid(g, angles, indexing="ij")]
AREA = np.repeat(wg * g, n_theta) * 2 / n_theta      # weights of the pupil mean
PX, PY = RHO * np.cos(THETA), RHO * np.sin(THETA)


def field(pupil, x, y=0.0):
    """Image field at reduced Cartesian coordinates x, y."""
    x, y = np.broadcast_arrays(np.atleast_1d(x), np.atleast_1d(y))
    return np.exp(1j * (np.outer(x, PX) + np.outer(y, PY))) @ (AREA * pupil)


def zernike(n, m):
    return radial(n, m, RHO) * np.cos(m * THETA)


def term_field(n, m, v, phi):
    """Derived field of the pupil term R_n^m cos(m theta)."""
    return 2 * 1j**m * (-1)**((n - m) // 2) * jv(n + 1, v) / v * np.cos(m * phi)


v_pts = np.array([0.4, 1.9, 3.3, 5.1, 8.0])
phi_pts = np.array([0.3, 1.1, 2.6, 4.0, 5.5])
x_pts, y_pts = v_pts * np.cos(phi_pts), v_pts * np.sin(phi_pts)
for n in range(0, 8):
    for m in range(n % 2, n + 1, 2):
        gap = field(zernike(n, m), x_pts, y_pts) - term_field(n, m, v_pts, phi_pts)
        assert np.max(np.abs(gap)) < 1e-11

# strong phase aberration: expand the complex pupil function, then sum Bessel terms
strong = np.exp(1j * (0.7 * zernike(3, 1) + 0.5 * zernike(4, 0)))
series = np.zeros(len(v_pts), complex)
for n in range(0, 25):
    for m in range(n % 2, n + 1, 2):
        z_nm = zernike(n, m)
        beta = 2 * (n + 1) / (1 + (m == 0)) * np.sum(AREA * strong * z_nm)
        series += beta * term_field(n, m, v_pts, phi_pts)
series_error = np.max(np.abs(series - field(strong, x_pts, y_pts)))
assert series_error < 1e-9

# ---------- worked example: inputs (rough typical values) ----------
wavelength, NA = 13.5, 0.33          # nm, dimensionless
coma_nm = 0.40                       # nm, coefficient of R_3^1 cos(theta)
level = 0.30                         # contour level relative to axial intensity
a = 2 * np.pi * coma_nm / wavelength
nm_per_v = wavelength / (2 * np.pi * NA)
coma = zernike(3, 1)
P_coma = np.exp(1j * a * coma)

# error bound and quadratic scaling of the first-order field
v_line = np.linspace(0.01, 10, 60)


def first_order(amp, v, phi=0.0):
    return term_field(0, 0, v, phi) + 1j * amp * term_field(3, 1, v, phi)


def linear_error(amp):
    worst = 0.0
    for phi in (0.0, 0.8, np.pi):
        full = field(np.exp(1j * amp * coma), v_line * np.cos(phi), v_line * np.sin(phi))
        worst = max(worst, np.max(np.abs(full - first_order(amp, v_line, phi))))
    return worst


bound = 0.5 * np.sum(AREA * (a * coma)**2)
err_full, err_half = linear_error(a), linear_error(a / 2)
assert err_full <= bound + 1e-12
assert 3.8 < err_full / err_half < 4.2

# parity: even-m aberrations give an intensity even in the phase, coma does not
for n, m in ((4, 0), (2, 2), (4, 2)):
    plus = np.abs(field(np.exp(1j * a * zernike(n, m)), x_pts, y_pts))**2
    minus = np.abs(field(np.exp(-1j * a * zernike(n, m)), x_pts, y_pts))**2
    assert np.max(np.abs(plus - minus)) < 1e-12
plus = np.abs(field(P_coma, x_pts, y_pts))**2
minus = np.abs(field(np.conj(P_coma), x_pts, y_pts))**2
assert np.max(np.abs(plus - minus)) > 1e-3


# ---------- contour width, centre shift and ring intensities ----------
def line_intensity(pupil):
    return lambda v: float(np.abs(field(pupil, v)[0])**2)


def contour(intensity):
    """Width and centre (reduced units) of the contour along x."""
    cut = level * intensity(0.0)
    right = brentq(lambda v: intensity(v) - cut, 0.5, 3.7, xtol=1e-12)
    left = brentq(lambda v: intensity(-v) - cut, 0.5, 3.7, xtol=1e-12)
    return right + left, (right - left) / 2


v0 = brentq(lambda v: (2 * jv(1, v) / v)**2 - level, 0.5, 3.7)
shift_formula = a * jv(4, v0) / jv(2, v0)
width_ideal, centre_ideal = contour(line_intensity(np.ones_like(RHO)))
assert abs(width_ideal - 2 * v0) < 1e-9 and abs(centre_ideal) < 1e-9
width_full, shift_full = contour(line_intensity(P_coma))
assert abs(shift_full / shift_formula - 1) < 0.1          # next order is a**2
_, shift_small = contour(line_intensity(np.exp(0.1j * a * coma)))
assert abs(shift_small / (0.1 * shift_formula) - 1) < 2e-3


def slope(v):
    u = field(P_coma, v)[0]
    du = field(1j * PX * P_coma, v)[0]
    return 2 * (np.conj(u) * du).real


peak_shift = brentq(slope, -0.5, 0.5, xtol=1e-14)
assert abs(peak_shift) < 0.02 * shift_full

v_ring = brentq(lambda v: jv(2, v), 4.5, 5.8)     # first bright ring of the ideal image
ring_ideal = (2 * jv(1, v_ring) / v_ring)**2
ring_lin = [abs(first_order(a, v_ring, p))**2 for p in (0.0, np.pi)]
ring_full = [line_intensity(P_coma)(s * v_ring) for s in (1, -1)]
for lin, full in zip(ring_lin, ring_full):
    assert abs(lin - full) <= 2 * np.sqrt(lin) * bound + bound**2
assert ring_full[0] < ring_ideal < ring_full[1] and shift_full > 0
ring_sph = line_intensity(np.exp(1j * a * zernike(4, 0)))(v_ring)
assert abs(ring_sph - ring_ideal) < 0.2 * abs(ring_full[1] - ring_ideal)

# ---------- effects left out of the model, with the coma kept in ----------
film, blur, hole, ring_sigma = 30.0, 4.0, 20.0, 0.6   # nm, nm, nm, pupil fraction
cos_p = np.sqrt(1 - (NA * RHO)**2)
C, S = np.cos(THETA), np.sin(THETA)
radiometric = P_coma / np.sqrt(cos_p)
vector_parts = [cos_p * C**2 + S**2, (cos_p - 1) * S * C, NA * RHO * C,
                cos_p * S**2 + C**2, (cos_p - 1) * S * C, NA * RHO * S]


def vector_intensity(v):
    return 0.5 * sum(abs(field(radiometric * q, v)[0])**2 for q in vector_parts)


def defocused(z):
    return line_intensity(P_coma * np.exp(2j * np.pi * z / wavelength * (cos_p - 1)))


assert abs(defocused(film / 2)(2.0) - defocused(-film / 2)(2.0)) < 1e-12

h_x, h_w = np.polynomial.hermite_e.hermegauss(9)
h_w = h_w / h_w.sum()
BX, BY = [z.ravel() * blur / nm_per_v for z in np.meshgrid(h_x, h_x)]
BW = np.outer(h_w, h_w).ravel()


def blurred(v):
    return float(BW @ np.abs(field(P_coma, v + BX, BY))**2)


def hole_image(source_points):
    pupils = []
    for sx, sy in source_points:
        arg = hole / 2 / nm_per_v * np.hypot(PX - sx, PY - sy) + 1e-12
        pupils.append(P_coma * 2 * jv(1, arg) / arg)
    return lambda v: float(np.mean([abs(field(p, v)[0])**2 for p in pupils]))


ring_angles = 2 * np.pi * (np.arange(8) + 0.5) / 8
annulus = [(ring_sigma * np.cos(q), ring_sigma * np.sin(q)) for q in ring_angles]
cases = [("scalar point image", line_intensity(P_coma)),
         ("vector + radiometric", vector_intensity),
         ("defocus at film face", defocused(film / 2)),
         ("resist blur", blurred),
         ("finite hole, axial source", hole_image([(0.0, 0.0)])),
         ("finite hole, annular source", hole_image(annulus))]

photon_J = const.h * const.c / (wavelength * 1e-9)
dose, absorbed = 15.0, 0.20                   # mJ/cm2 at the contour, fraction
radius_nm = width_full * nm_per_v / 2
photons = dose * 1e-17 / photon_J * absorbed * np.pi * radius_nm**2
scatter_nm = radius_nm / 2 / np.sqrt(photons)  # centroid of a uniform disc, one axis
absorber, tilt_deg, reduction = 60.0, 6.0, 4.0
shadow_nm = 2 * absorber * np.tan(np.radians(tilt_deg)) / reduction
mirrors, rough = 6, 0.10                      # number, nm rms
flare = mirrors * (4 * np.pi * rough / wavelength)**2

# ---------- printed record ----------
print(f"Hankel identity, largest error, n<=12, v<=40: {hankel_error:.1e}")
print(f"n=3 m=1 v={v_demo}: quadrature {demo_numeric:.8f}, formula {demo_formula:.8f}")
print(f"strong phase (0.7 coma, 0.5 spherical rad), series n<=24 error: {series_error:.1e}")
print(f"wavelength {wavelength} nm, NA {NA}, contour level {level}")
print(f"coma coefficient: {coma_nm:.2f} nm = {a:.4f} rad")
print(f"coma rms wavefront: {coma_nm*np.sqrt(np.sum(AREA*coma**2)):.4f} nm")
print(f"image length per unit v: {nm_per_v:.4f} nm")
print(f"first-order field error: max {err_full:.6f}, bound {bound:.6f}")
print(f"error ratio when coma is halved: {err_full/err_half:.3f}")
print(f"ideal contour radius v0: {v0:.4f} = {v0*nm_per_v:.3f} nm")
print(f"J2(v0) {jv(2, v0):.5f}, J4(v0) {jv(4, v0):.5f}")
print(f"centre shift, formula: {shift_formula:.5f} in v = {shift_formula*nm_per_v:.4f} nm")
print(f"centre shift, full pupil: {shift_full:.5f} in v = {shift_full*nm_per_v:.4f} nm")
print(f"formula/full shift ratio: {shift_formula/shift_full:.4f}")
print(f"peak shift, full pupil: {peak_shift*nm_per_v:.6f} nm")
print(f"bright ring v: {v_ring:.4f} = {v_ring*nm_per_v:.3f} nm")
print(f"J1(ring) {jv(1, v_ring):.5f}, J4(ring) {jv(4, v_ring):.5f}")
print(f"ring intensity, no aberration: {ring_ideal:.5f}")
print(f"ring intensity +x, -x, first order: {ring_lin[0]:.5f}, {ring_lin[1]:.5f}")
print(f"ring intensity +x, -x, full pupil: {ring_full[0]:.5f}, {ring_full[1]:.5f}")
print(f"ring intensity, equal spherical coefficient: {ring_sph:.5f}")
print(f"film {film} nm, blur sigma {blur} nm, hole {hole} nm, source radius {ring_sigma}")
print("case: width nm, centre shift nm, ring +x, ring -x (relative to axis)")
for name, image in cases:
    w, c = contour(image)
    axis = image(0.0)
    print(f"  {name}: {w*nm_per_v:.3f}, {c*nm_per_v:.4f}, "
          f"{image(v_ring)/axis:.5f}, {image(-v_ring)/axis:.5f}")
print(f"axial intensity: in focus {line_intensity(P_coma)(0.0):.4f}, "
      f"film face {defocused(film/2)(0.0):.4f}, blurred {blurred(0.0):.4f}")
print(f"photon energy: {photon_J/const.e:.2f} eV")
print(f"contour dose {dose} mJ/cm2, absorbed fraction {absorbed}")
print(f"absorbed photons in the contour, contour dose taken throughout: {photons:.0f}")
print(f"photon-noise centroid scatter for that uniform dose, one axis: {scatter_nm:.3f} nm")
print(f"absorber {absorber} nm, tilt {tilt_deg} deg, reduction {reduction}")
print(f"mask shadow width at wafer scale, reflection taken at the multilayer surface: {shadow_nm:.2f} nm")
print(f"{mirrors} mirrors, roughness {rough} nm: scattered fraction {flare:.4f}")
print("all assertions hold")
```

It prints:

```
Hankel identity, largest error, n<=12, v<=40: 6.2e-16
n=3 m=1 v=5.0: quadrature -0.07824647, formula -0.07824647
strong phase (0.7 coma, 0.5 spherical rad), series n<=24 error: 3.3e-16
wavelength 13.5 nm, NA 0.33, contour level 0.3
coma coefficient: 0.40 nm = 0.1862 rad
coma rms wavefront: 0.1414 nm
image length per unit v: 6.5109 nm
first-order field error: max 0.002164, bound 0.002166
error ratio when coma is halved: 3.997
ideal contour radius v0: 2.0818 = 13.554 nm
J2(v0) 0.37075, J4(v0) 0.03922
centre shift, formula: 0.01970 in v = 0.1282 nm
centre shift, full pupil: 0.01982 in v = 0.1290 nm
formula/full shift ratio: 0.9940
peak shift, full pupil: 0.000351 nm
bright ring v: 5.1356 = 33.437 nm
J1(ring) -0.33967, J4(ring) 0.39684
ring intensity, no aberration: 0.01750
ring intensity +x, -x, first order: 0.01071, 0.02594
ring intensity +x, -x, full pupil: 0.01056, 0.02567
ring intensity, equal spherical coefficient: 0.01793
film 30.0 nm, blur sigma 4.0 nm, hole 20.0 nm, source radius 0.6
case: width nm, centre shift nm, ring +x, ring -x (relative to axis)
  scalar point image: 27.134, 0.1290, 0.01061, 0.02578
  vector + radiometric: 27.374, 0.1262, 0.01062, 0.02580
  defocus at film face: 27.155, 0.1362, 0.01161, 0.02682
  resist blur: 29.249, 0.1494, 0.00913, 0.02323
  finite hole, axial source: 27.944, 0.2073, 0.00659, 0.01965
  finite hole, annular source: 28.222, 0.2001, 0.00676, 0.01990
axial intensity: in focus 0.9957, film face 0.9831, blurred 0.8338
photon energy: 91.84 eV
contour dose 15.0 mJ/cm2, absorbed fraction 0.2
absorbed photons in the contour, contour dose taken throughout: 1179
photon-noise centroid scatter for that uniform dose, one axis: 0.198 nm
absorber 60.0 nm, tilt 6.0 deg, reduction 4.0
mask shadow width at wafer scale, reflection taken at the multilayer surface: 3.15 nm
6 mirrors, roughness 0.1 nm: scattered fraction 0.0520
all assertions hold
```
